# Hyperfine tensor and covalency of a d_x²−y² hole in copper(II): a numerical check

```python
# Result under test: d9 ion, hole in d(x2-y2), first order in zeta/Delta:
#   dg_par = 8 zeta/D_xy, dg_perp = 2 zeta/D_xz   (dg = g - g_e)
#   A_par/P  = -kappa - 4/7 a2 + dg_par + 3/7 dg_perp
#   A_perp/P = -kappa + 2/7 a2 + 11/14 dg_perp    (a2 = alpha^2 = metal weight; 1 if ionic)
#   a2 = 7/6[(A_perp-A_par)/P + dg_par - 5/14 dg_perp] if ligand orbital momentum is zero.
# Hyperfine operator P[l - kappa s + T.s].I, T_ij = 3 n_i n_j - delta_ij,
# P = (mu0/4pi) 2 muB gN muN <r^-3>. zeta: one-electron spin-orbit constant, D: hole
# excitation energies (cm^-1), eta: ligand/metal ratio of orbital-momentum elements.
# Independent road: quadrature matrices, explicit determinants, exact diagonalisation.
import numpy as np, sympy as sp
from math import gamma, pi, sqrt
from scipy import constants as C
from pyscf import gto, scf, dft, symm
scf.hf.MUTE_CHKFILE = True
ge = abs(C.physical_constants['electron g factor'][0])

# angular matrices; orbital order x2-y2, xy, xz, yz, z2
x, y, z = sp.symbols('x y z')
polys = [(x*x-y*y)/2, x*y, x*z, y*z, 2*z*z-x*x-y*y]
ct, wt = np.polynomial.legendre.leggauss(12)
CT, PH = np.meshgrid(ct, np.arange(24)*2*pi/24, indexing='ij')
W = (wt[:, None]*np.ones_like(PH)).ravel()*2*pi/24
ST = np.sqrt(1-CT**2)
n = np.array([(ST*np.cos(PH)).ravel(), (ST*np.sin(PH)).ravel(), CT.ravel()])
ev = lambda e: sp.lambdify((x, y, z), e, 'numpy')(*n) + 0*n[0]
raw = [ev(p) for p in polys]
nrm = [1/sqrt(W @ f**2) for f in raw]
d = np.array([c*f for c, f in zip(nrm, raw)])
rv = (x, y, z)
l = []
for k in range(3):
    a, b = rv[(k+1) % 3], rv[(k+2) % 3]
    Df = np.array([c*ev(a*sp.diff(p, b)-b*sp.diff(p, a)) for c, p in zip(nrm, polys)])
    l.append(-1j*(d*W) @ Df.T)
T = [[(d*W*(3*n[i]*n[j]-(i == j))) @ d.T for j in range(3)] for i in range(3)]
for i in range(3):
    for j in range(3):
        assert np.allclose(T[i][j], 2/21*(6*(i == j)*np.eye(5)-1.5*(l[i]@l[j]+l[j]@l[i])), atol=1e-12)
    assert abs(l[i][0, 4]) < 1e-12
assert np.allclose([l[2][0, 1], l[1][0, 2], l[0][0, 3]], [-2j, 1j, 1j], atol=1e-12)
assert np.allclose([T[2][2][0, 0], T[0][0][0, 0], T[0][2][2, 0], T[1][2][3, 0], T[0][1][1, 0]],
                   [-4/7, 2/7, 3/7, -3/7, 0], atol=1e-12)
print("Im <0|lz|xy>, <0|ly|xz>, <0|lx|yz> = %.4f %.4f %.4f" % (l[2][0, 1].imag, l[1][0, 2].imag, l[0][0, 3].imag))
print("<Tzz>, <Txx>, <xz|Txz|0>, <yz|Tyz|0> = %.5f %.5f %.5f %.5f"
      % (T[2][2][0, 0], T[0][0][0, 0], T[0][2][2, 0], T[1][2][3, 0]))

sig = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]), np.diag([1.+0j, -1])]
par = lambda m, q: -1 if bin(m & ((1 << q)-1)).count('1') % 2 else 1

def many(h):
    """matrix of sum h_pq c+_p c_q between the states c_a|full shell>"""
    N = len(h); full = (1 << N)-1; M = np.zeros((N, N), complex)
    for a in range(N):
        det = full ^ (1 << a)
        for q in range(N):
            if q == a:
                continue
            m1 = det ^ (1 << q); s1 = par(full, a)*par(det, q)
            for p in (q, a):
                m2 = m1 | (1 << p); b = (full ^ m2).bit_length()-1
                M[b, a] += par(full, b)*s1*par(m1, p)*h[p, q]
    return M

def one_electron(lM, lZ, TM):
    I = np.eye(len(lM[0]))
    return dict(s=[np.kron(I, s/2) for s in sig], lM=[np.kron(a, np.eye(2)) for a in lM],
                lZ=[np.kron(a, np.eye(2)) for a in lZ],
                Ts=[sum(np.kron(TM[i][j], sig[i]/2) for i in range(3)) for j in range(3)],
                ls=[sum(np.kron(lM[i], sig[i]/2) for i in range(3))])
build = lambda *a: {k: [many(h) for h in v] for k, v in one_electron(*a).items()}

def tensors(op, gaps, zeta, kappa):
    """(dg_par, dg_perp, A_par/P, A_perp/P) from the exact ground Kramers doublet"""
    H = many(np.kron(np.diag(-np.array(gaps, float)), np.eye(2))) + zeta*op['ls'][0]
    H += 2*sum(gaps)*np.eye(len(H))
    V = np.linalg.eigh(H)[1][:, :2]
    up = np.zeros(len(H), complex); up[1] = 1
    R = np.array([up, (op['s'][0]-1j*op['s'][1]) @ up]).T
    B = V @ (V.conj().T @ R)
    w, u = np.linalg.eigh(B.conj().T @ B)
    B = B @ u @ np.diag(w**-0.5) @ u.conj().T
    ten = lambda O: np.array([[np.trace(sig[i] @ B.conj().T @ O[j] @ B).real for j in range(3)] for i in range(3)])
    g = ten([op['lZ'][j]+ge*op['s'][j] for j in range(3)])
    A = ten([op['lM'][j]-kappa*op['s'][j]+op['Ts'][j] for j in range(3)])
    for t in (g, A):
        assert np.allclose(t, np.diag([t[0, 0], t[0, 0], t[2, 2]]), atol=1e-9)
    return np.array([g[2, 2]-ge, g[0, 0]-ge, A[2, 2], A[0, 0]])

# hole picture: time-odd operators keep their sign, l.s reverses
h1 = one_electron(l, l, T); ion = build(l, l, T); U = np.kron(np.eye(5), 1j*sig[1])
for key, sgn in (('s', 1), ('lM', 1), ('Ts', 1), ('ls', -1)):
    for h, M in zip(h1[key], ion[key]):
        assert np.allclose(U @ M @ U.conj().T, sgn*h, atol=1e-12)

def second_order(res, dmin):
    r2, r1 = res(2.0), res(1.0)
    assert np.all(abs(r2) < 50*(2.0/dmin)**2) and np.all(abs(r2) > 3.8*abs(r1))

def ionic_res(gaps, zeta, k):
    gp, gq, ap, aq = tensors(ion, gaps, zeta, k)
    return np.array([gp-8*zeta/gaps[1], gq-2*zeta/gaps[2],
                     ap-(-k-4/7+gp+3/7*gq), aq-(-k+2/7+11/14*gq)])
for gaps, k in (([0, 15e3, 17e3, 17e3, 13e3], .3), ([0, 6e4, 12e3, 12e3, 2e4], 0.),
                ([0, 12e3, 6e4, 6e4, 9e3], .5)):
    second_order(lambda zt: ionic_res(gaps, zt, k), min(gaps[1:]))
zeta, kap, gA, DCT = 800., 0.30, [0, 15e3, 17e3, 17e3, 13e3], 35e3
print("model: zeta %.0f, D_xy %.0f, D_xz %.0f, D_z2 %.0f, D_CT %.0f cm^-1, kappa %.2f"
      % (zeta, gA[1], gA[2], gA[4], DCT, kap))
t = tensors(ion, gA, zeta, kap)
print("ionic exact dg_par, dg_perp = %.4f %.4f; first order %.4f %.4f" % (t[0], t[1], 8*zeta/gA[1], 2*zeta/gA[2]))
print("ionic exact A_par/P, A_perp/P = %.4f %.4f; formula with exact dg %.4f %.4f"
      % (t[2], t[3], -kap-4/7+t[0]+3/7*t[1], -kap+2/7+11/14*t[1]))

# ligand combinations: p orbitals on +x,+y,-x,-y, each with positive overlap on its d partner
phi = np.zeros((5, 4, 3)); r2 = 1/sqrt(2)
phi[0, 0, 0], phi[0, 1, 1], phi[0, 2, 0], phi[0, 3, 1] = -.5, .5, .5, -.5
phi[1, 0, 1], phi[1, 1, 0], phi[1, 2, 1], phi[1, 3, 0] = .5, .5, -.5, -.5
phi[2, 0, 2], phi[2, 2, 2], phi[3, 1, 2], phi[3, 3, 2] = r2, -r2, r2, -r2
phi[4, 0, 0], phi[4, 1, 1], phi[4, 2, 0], phi[4, 3, 1] = .5, .5, -.5, -.5
phi = phi.reshape(5, 12)
lp = [np.array([[-1j*float(sp.LeviCivita(k, a, b)) for b in range(3)] for a in range(3)]) for k in range(3)]
lL = [phi @ np.kron(np.eye(4), m) @ phi.T for m in lp]
eta_p, eta_q = (lL[2][0, 1]/l[2][0, 1]).real, (lL[1][0, 2]/l[1][0, 2]).real
assert np.allclose([eta_p, eta_q, (lL[0][0, 3]/l[0][0, 3]).real], [-.5, -r2, -r2])
print("eta_par, eta_perp = %.4f %.4f" % (eta_p, eta_q))
w2 = np.array([.75, .9, .9, .9, .9]); c, cp = np.sqrt(w2), np.sqrt(1-w2)
Umo = np.block([[np.diag(c), np.diag(cp)], [-np.diag(cp), np.diag(c)]])
Z = np.zeros((5, 5)); mo = lambda m, q: Umo.T @ np.block([[m, Z], [Z, q]]) @ Umo
lM = [mo(a, Z) for a in l]; TM = [[mo(T[i][j], Z) for j in range(3)] for i in range(3)]
cov0, cov1 = build(lM, lM, TM), build(lM, [mo(a, b) for a, b in zip(l, lL)], TM)
gM = gA + [DCT]*5
alpha2 = lambda gp, gq, ap, aq: 7/6*(aq-ap+gp-5/14*gq)
kappa = lambda gp, gq, ap, aq: 2/7*alpha2(gp, gq, ap, aq)+11/14*gq-aq
metal = lambda zt: np.array([8*zt*w2[0]*(w2[1]/gA[1]+(1-w2[1])/DCT), 2*zt*w2[0]*(w2[2]/gA[2]+(1-w2[2])/DCT)])
ligand = lambda zt: c[0]*cp[0]*zt*np.array([8*eta_p*c[1]*cp[1]*(1/gA[1]-1/DCT), 2*eta_q*c[2]*cp[2]*(1/gA[2]-1/DCT)])
bias = lambda zt: 7/6*(ligand(zt)[0]-5/14*ligand(zt)[1])
def cov_res(zt):
    a, b = tensors(cov0, gM, zt, kap), tensors(cov1, gM, zt, kap)
    return np.r_[a[:2]-metal(zt), alpha2(*a)-w2[0], kappa(*a)-kap,
                 b[:2]-metal(zt)-ligand(zt), alpha2(*b)-w2[0]-bias(zt)]
second_order(cov_res, 13e3)
a, b = tensors(cov0, gM, zeta, kap), tensors(cov1, gM, zeta, kap)
assert alpha2(*b) < alpha2(*a)
print("MO model: true alpha^2 %.2f, beta^2 = gamma^2 %.2f" % (w2[0], w2[1]))
print("first order: metal dg %.4f %.4f; ligand dg %.4f %.4f; alpha^2 bias %.4f" % (*metal(zeta), *ligand(zeta), bias(zeta)))
print("exact A_par/P, A_perp/P = %.4f %.4f" % (b[2], b[3]))
print("eta = 0: exact dg %.4f %.4f; extracted alpha^2 %.4f, kappa %.4f" % (a[0], a[1], alpha2(*a), kappa(*a)))
print("p ligands: exact dg %.4f %.4f; extracted alpha^2 %.4f, kappa %.4f" % (b[0], b[1], alpha2(*b), kappa(*b)))

# free Cu2+ by UHF; the hole is put in d_xy, which is d(x2-y2) turned by 45 degrees
basis = gto.uncontract([s for s in gto.basis.load('def2-tzvp', 'Cu') if s[0] <= 2])
mol = gto.M(atom='Cu 0 0 0', basis={'Cu': basis}, charge=2, spin=1, symmetry='D2h', verbose=0)
mf = scf.UHF(mol); mf.chkfile = None; mf.conv_tol = 1e-9; mf.max_cycle = 150
mf.irrep_nelec = {'Ag': (5, 5), 'B1g': (1, 0), 'B2g': (1, 1), 'B3g': (1, 1),
                  'B1u': (2, 2), 'B2u': (2, 2), 'B3u': (2, 2)}
mf.kernel(); assert mf.converged
lab = symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, mf.mo_coeff[0])
idx = [i for i, s in enumerate(lab) if s == 'B1g' and mf.mo_occ[0][i] > .5]
orb = np.asarray(mf.mo_coeff[0])[:, idx[0]]
loc = mol.ao_loc_nr()
ex = np.concatenate([[mol.bas_exp(i)[0]]*(loc[i+1]-loc[i]) for i in range(mol.nbas)])
r3 = orb @ (mol.intor('int1e_ovlp')*(ex[:, None]+ex[None, :])**1.5/gamma(3.5)) @ orb
gr = dft.gen_grid.Grids(mol); gr.atom_grid = {'Cu': (100, 110)}; gr.prune = None; gr.build()
keep = gr.weights > 0; X, wg = gr.coords[keep], gr.weights[keep]
rho = (mol.eval_gto('GTOval', X) @ orb)**2*wg; r = np.linalg.norm(X, axis=1)
assert abs(rho.sum()-1) < 1e-4 and abs(rho @ r**-3/r3-1) < 1e-4
dip = np.array([[rho @ ((3*X[:, i]*X[:, j]-(i == j)*r*r)/r**5) for j in range(3)] for i in range(3)])
assert np.allclose(np.linalg.eigvalsh(dip)/r3, [-4/7, 2/7, 2/7], atol=1e-4)
ao0 = mol.eval_gto('GTOval', np.zeros((1, 3)))[0]; dm = mf.make_rdm1()
rs0 = ao0 @ (dm[0]-dm[1]) @ ao0; assert rs0 < 0
k0 = -8*pi/3*rs0/r3
pc = lambda s: C.physical_constants[s][0]
unit = C.mu_0/(4*pi)*2*pc('Bohr magneton')*pc('nuclear magneton')/pc('Bohr radius')**3/(C.h*C.c*100)*1e4
gN = 1.5; P = unit*gN*r3; MHz = C.c*100*1e-4/1e6
print("UHF Cu2+: %d functions, E = %.4f hartree, <S^2> = %.4f" % (mol.nao, mf.e_tot, mf.spin_square()[0]))
print("<r^-3> analytic %.3f, grid %.3f bohr^-3" % (r3, rho @ r**-3))
print("spin density at nucleus %.4f bohr^-3, free-ion kappa0 %.3f" % (rs0, k0))
print("P per gN per bohr^-3 = %.3f e-4 cm^-1; gN (rough) = %.1f; g_e = %.5f" % (unit, gN, ge))
print("P = %.1f e-4 cm^-1 = %.0f MHz" % (P, P*MHz))

g1, g2, A1, A2 = 2.25, 2.05, 180., 20.
gp, gq = g1-ge, g2-ge
print("data: g_par %.2f, g_perp %.2f, |A_par| %.0f, |A_perp| %.0f e-4 cm^-1 (%.0f, %.0f MHz)"
      % (g1, g2, A1, A2, A1*MHz, A2*MHz))
print("dg_par %.4f, dg_perp %.4f, 5/14 dg_perp %.4f, |A_par|/P %.4f, |A_perp|/P %.4f" % (gp, gq, 5/14*gq, A1/P, A2/P))
for s1 in (-1, 1):
    for s2 in (-1, 1):
        q = (gp, gq, s1*A1/P, s2*A2/P)
        assert (alpha2(*q) < 0) if s1 > 0 else (0 < alpha2(*q) < 1)
        print("signs (%+d,%+d): alpha^2 %.3f, kappa %.3f, kappa/alpha^2 %.3f, A_iso %.1f e-4 cm^-1"
              % (s1, s2, alpha2(*q), kappa(*q), kappa(*q)/alpha2(*q), (s1*A1+2*s2*A2)/3))
q = (gp, gq, -A1/P, -A2/P); a2, kk = alpha2(*q), kappa(*q)
print("(-,-) A_par terms (e-4 cm^-1): contact %.1f, dipolar %.1f, orbital %.1f, cross %.1f"
      % (-kk*P, -4/7*a2*P, gp*P, 3/7*gq*P))
print("(-,-) A_perp terms (e-4 cm^-1): contact %.1f, dipolar %.1f, orbital %.1f, cross %.1f"
      % (-kk*P, 2/7*a2*P, gq*P, -3/14*gq*P))
print("(-,-) P lowered 10 percent (%.1f e-4 cm^-1): alpha^2 %.3f" % (.9*P, alpha2(gp, gq, -A1/P/.9, -A2/P/.9)))
print("(-,-) |A_perp| raised by 5e-4 cm^-1: alpha^2 %.3f" % alpha2(gp, gq, -A1/P, -(A2+5)/P))
print("(-,-) g_par raised by 0.01: alpha^2 %.3f" % alpha2(gp+.01, gq, -A1/P, -A2/P))
num = A1/P+gp+3/7*gq
print("A_par alone: numerator %.4f; alpha^2 %.3f (UHF kappa0), %.3f (kappa0 = 3/7)" % (num, num/(k0+4/7), num))
print("apparent alpha^2 beta^2 %.3f, beta^2 %.3f; alpha^2 gamma^2 %.3f, gamma^2 %.3f"
      % (gp*gA[1]/8/zeta, gp*gA[1]/8/zeta/a2, gq*gA[2]/2/zeta, gq*gA[2]/2/zeta/a2))
print("ALL CHECKS PASSED")
```

Printed output:

```
Im <0|lz|xy>, <0|ly|xz>, <0|lx|yz> = -2.0000 1.0000 1.0000
<Tzz>, <Txx>, <xz|Txz|0>, <yz|Tyz|0> = -0.57143 0.28571 0.42857 -0.42857
model: zeta 800, D_xy 15000, D_xz 17000, D_z2 13000, D_CT 35000 cm^-1, kappa 0.30
ionic exact dg_par, dg_perp = 0.4076 0.0826; first order 0.4267 0.0941
ionic exact A_par/P, A_perp/P = -0.4220 0.0608; formula with exact dg -0.4285 0.0506
eta_par, eta_perp = -0.5000 -0.7071
MO model: true alpha^2 0.75, beta^2 = gamma^2 0.90
first order: metal dg 0.3017 0.0670; ligand dg -0.0158 -0.0044; alpha^2 bias -0.0166
exact A_par/P, A_perp/P = -0.4097 -0.0318
eta = 0: exact dg 0.2896 0.0591; extracted alpha^2 0.7541, kappa 0.2937
p ligands: exact dg 0.2742 0.0549; extracted alpha^2 0.7379, kappa 0.2858
UHF Cu2+: 85 functions, E = -1638.0464 hartree, <S^2> = 0.7507
<r^-3> analytic 8.420, grid 8.420 bohr^-3
spin density at nucleus -0.3141 bohr^-3, free-ion kappa0 0.313
P per gN per bohr^-3 = 31.826 e-4 cm^-1; gN (rough) = 1.5; g_e = 2.00232
P = 401.9 e-4 cm^-1 = 1205 MHz
data: g_par 2.25, g_perp 2.05, |A_par| 180, |A_perp| 20 e-4 cm^-1 (540, 60 MHz)
dg_par 0.2477, dg_perp 0.0477, 5/14 dg_perp 0.0170, |A_par|/P 0.4478, |A_perp|/P 0.0498
signs (-1,-1): alpha^2 0.733, kappa 0.297, kappa/alpha^2 0.405, A_iso -73.3 e-4 cm^-1
signs (-1,+1): alpha^2 0.850, kappa 0.230, kappa/alpha^2 0.271, A_iso -46.7 e-4 cm^-1
signs (+1,-1): alpha^2 -0.311, kappa -0.002, kappa/alpha^2 0.006, A_iso 46.7 e-4 cm^-1
signs (+1,+1): alpha^2 -0.195, kappa -0.068, kappa/alpha^2 0.349, A_iso 73.3 e-4 cm^-1
(-,-) A_par terms (e-4 cm^-1): contact -119.3, dipolar -168.5, orbital 99.6, cross 8.2
(-,-) A_perp terms (e-4 cm^-1): contact -119.3, dipolar 84.2, orbital 19.2, cross -4.1
(-,-) P lowered 10 percent (361.8 e-4 cm^-1): alpha^2 0.785
(-,-) |A_perp| raised by 5e-4 cm^-1: alpha^2 0.719
(-,-) g_par raised by 0.01: alpha^2 0.745
A_par alone: numerator 0.7159; alpha^2 0.810 (UHF kappa0), 0.716 (kappa0 = 3/7)
apparent alpha^2 beta^2 0.581, beta^2 0.791; alpha^2 gamma^2 0.507, gamma^2 0.691
ALL CHECKS PASSED
```
